\section*{The inversion window of a self-terminating laser transition}

Copper vapour can emit at 510.6 nm and at 578.2 nm, and the lower level of each line is metastable. Atoms that have emitted therefore collect in the lower level. This guide derives how long a population inversion can last under a pump that is switched on and stays on, and when the inversion is largest. Cover the text below each question until you have written down your own answer.

\subsection*{Premises}

Take one line by itself. Let $N_2(t)$ and $N_1(t)$ be the number densities of atoms in its upper and lower level. The model rests on six premises.
\begin{enumerate}
\item Both levels are empty at $t=0$.
\item From $t=0$ on, the pump lifts atoms into the upper level at a constant rate $R$ per unit volume. It puts none directly into the lower level.
\item An atom in the upper level decays with probability $1/\tau$ per unit time, and each decay ends in the lower level.
\item The lower level loses no atoms during the time considered. This is the idealised form of ``metastable''.
\item Stimulated emission and absorption on the line are left out while the inversion develops.
\item The two levels are assigned equal statistical weights. Stimulated emission then outweighs absorption when
\begin{equation}
\Delta N = N_2-N_1
\label{eq:def}
\end{equation}
is positive, and this condition is called inversion.
\end{enumerate}

\subsection*{Step 1: the upper level}

\textbf{Predict.} The pump never stops. Does $N_2$ grow without bound?

Premises 2 and 3 give one gain term and one loss term:
\begin{equation}
\frac{dN_2}{dt}=R-\frac{N_2}{\tau}.
\label{eq:upper}
\end{equation}
Multiply by $e^{t/\tau}$ and move the loss term to the left. The left side becomes the derivative of a product:
\begin{equation}
\frac{d}{dt}\left(N_2\,e^{t/\tau}\right)=R\,e^{t/\tau}.
\end{equation}
Integrate from $0$ to $t$ with $N_2(0)=0$:
\begin{equation}
N_2\,e^{t/\tau}=R\tau\left(e^{t/\tau}-1\right).
\end{equation}
Division by $e^{t/\tau}$ yields
\begin{equation}
N_2(t)=R\tau\left(1-e^{-t/\tau}\right).
\label{eq:N2}
\end{equation}
So $N_2$ is bounded: it rises towards the plateau $R\tau$, where loss balances pumping.

\subsection*{Step 2: the lower level}

\textbf{Predict.} Can you find $N_1$ without solving a second differential equation?

The lower level gains what the upper level loses by decay:
\begin{equation}
\frac{dN_1}{dt}=\frac{N_2}{\tau}.
\label{eq:lower}
\end{equation}
Add \eqref{eq:upper} and \eqref{eq:lower}. The decay terms cancel, and the sum of the populations grows at the rate $R$. Since both levels start empty,
\begin{equation}
N_1+N_2=Rt .
\label{eq:sum}
\end{equation}
This is a head count: every atom pumped so far sits in one of the two levels. Hence
\begin{equation}
N_1(t)=Rt-R\tau\left(1-e^{-t/\tau}\right).
\label{eq:N1}
\end{equation}

\subsection*{Step 3: the population difference}

\textbf{Predict.} One population approaches a plateau, while the other keeps growing. What sign does $\Delta N$ have at late times?

Subtract \eqref{eq:N1} from \eqref{eq:N2}:
\begin{equation}
\Delta N(t)=R\tau\left[2\left(1-e^{-t/\tau}\right)-\frac{t}{\tau}\right].
\label{eq:dN}
\end{equation}
It is convenient to write $x=t/\tau$ and
\begin{equation}
f(x)=2\left(1-e^{-x}\right)-x,\qquad \Delta N=R\tau f(x).
\label{eq:f}
\end{equation}
The first term of $f$ stays below 2, while $-x$ falls without limit. At late times $\Delta N$ is therefore negative, although the pump is still running. At the start, $f(0)=0$ and $f'(0)=1$, so $\Delta N$ first rises with slope $R$.

\subsection*{Step 4: the peak}

\textbf{Predict.} What fraction of its plateau has $N_2$ reached when the inversion stops growing?

Subtract \eqref{eq:lower} from \eqref{eq:upper}:
\begin{equation}
\frac{d\,\Delta N}{dt}=R-\frac{2N_2}{\tau}.
\label{eq:rate}
\end{equation}
The factor 2 appears because each decay removes one atom from the upper level and adds one to the lower level. The right side vanishes at $N_2=R\tau/2$, which is half the plateau. By \eqref{eq:N2} this means $e^{-t/\tau}=1/2$, so the peak time is
\begin{equation}
t_{\mathrm m}=\tau\ln 2 .
\label{eq:tm}
\end{equation}
Because $N_2$ increases steadily, the slope \eqref{eq:rate} is positive before $t_{\mathrm m}$ and negative after it. The point is a maximum, and no other stationary point exists. Inserting $x=\ln 2$ in \eqref{eq:f} gives $f(\ln 2)=2\cdot\frac12-\ln 2$, and therefore
\begin{equation}
\Delta N_{\mathrm{max}}=R\tau\,(1-\ln 2).
\label{eq:max}
\end{equation}
The bracket equals 0.307. It is positive because $2<e$.

\subsection*{Step 5: the end of the window}

\textbf{Predict.} How many times does $\Delta N$ return to zero after $t=0$?

From $f(0)=0$ the function $f$ rises until $x=\ln 2$ and then falls without limit. It therefore crosses zero once for $x>0$, at some $x_0>\ln 2$. Two trial values bracket the crossing:
\begin{equation}
f(1)=1-\frac{2}{e}>0,\qquad f(2)=-2e^{-2}<0,
\end{equation}
so $1<x_0<2$. The condition $f(x_0)=0$ reads
\begin{equation}
x_0=2\left(1-e^{-x_0}\right).
\label{eq:fix}
\end{equation}

\textbf{Predict.} Start with $x=2$ and insert it repeatedly in the right side of \eqref{eq:fix}. Do the results approach $x_0$ from above or from below?

The right side increases with $x$, so a trial value above $x_0$ produces a result that is also above $x_0$. For $x>x_0$ we have $f(x)<0$, which says that the result is smaller than the trial value. The sequence thus decreases and is bounded below by $x_0$. Its limit satisfies \eqref{eq:fix} and is not smaller than $x_0$, so it is $x_0$. The first three results are 1.729, 1.645 and 1.614.

A closed form is also available. Rewrite \eqref{eq:fix} as $x_0-2=-2e^{-x_0}$ and multiply by $e^{x_0-2}$:
\begin{equation}
(x_0-2)\,e^{x_0-2}=-2e^{-2}.
\end{equation}
The Lambert function $W$ solves $We^{W}=z$, and its principal branch $W_0$ is the real solution with $W\ge-1$. Since $x_0>1$, the quantity $x_0-2$ exceeds $-1$ and belongs to this branch:
\begin{equation}
x_0=2+W_0\left(-2e^{-2}\right),\qquad t_0=x_0\tau .
\label{eq:t0}
\end{equation}
Numerically, $x_0=$ 1.594. The inversion exists for $0<t<t_0$ and ends under continued pumping, which is why the transition is called self-terminating.

\textbf{Predict.} If you double $R$, does the window become longer?

It does not. The rate $R$ multiplies the whole of \eqref{eq:dN}, so it changes the height of the curve and leaves $t_{\mathrm m}$ and $t_0$ unchanged. Both times are set by $\tau$.

\subsection*{Step 6: energy available at the peak}

Suppose that at $t_{\mathrm m}$ a light pulse equalises the two populations, so quickly that pumping and spontaneous decay during the pulse are set to zero.

\textbf{Predict.} Does the pulse gain $\Delta N_{\mathrm{max}}$ photons per unit volume?

It gains half as many. Each net emission lowers $N_2$ by one and raises $N_1$ by one, so $\Delta N$ falls by two. With the photon energy $hc/\lambda$, where $\lambda$ is the vacuum wavelength, the energy released per unit volume is
\begin{equation}
w=\frac{hc}{\lambda}\,\frac{\Delta N_{\mathrm{max}}}{2}
=\frac{hc\,R\tau\,(1-\ln 2)}{2\lambda}.
\label{eq:w}
\end{equation}

\subsection*{Numerical illustration: two lines of a copper-vapour model}

Treat the two lines as separate pairs of levels, each obeying the six premises, and use the wavelengths 510.6 nm and 578.2 nm as vacuum values. The remaining parameters are assumed: a lifetime of 500 ns for the first line, a lifetime of 600 ns for the second, and for each line a pump rate of 0.1 atoms per cubic micrometre per nanosecond. The results describe this model.

\textbf{Predict.} Which line has the longer window, and which releases more energy per unit volume?

Equations \eqref{eq:tm}, \eqref{eq:max}, \eqref{eq:t0} and \eqref{eq:w} give:

\begin{center}
\begin{tabular}{lcc}
\hline
Wavelength (nm) & 510.6 & 578.2 \\
\hline
Peak time $t_{\mathrm m}$ (ns) & 347 & 416 \\
End of window $t_0$ (ns) & 797 & 956 \\
$\Delta N_{\mathrm{max}}$ (atoms per $\mu\mathrm{m}^3$) & 15.3 & 18.4 \\
Energy density $w$ (J/m$^3$) & 2.98 & 3.16 \\
\hline
\end{tabular}
\end{center}

The second line has the longer window because its assumed lifetime is longer. Its photons carry less energy, but at equal $R$ equation \eqref{eq:w} makes $w$ proportional to $\tau/\lambda$. The ratio of the second energy density to the first is 1.06, so in this model the longer lifetime outweighs the smaller photon energy.